# Direct and indirect relativistic shifts of valence p3/2 orbitals

## Problem

The valence p level of a free atom from groups 13 to 18 is computed twice: once nonrelativistically, and once from the Dirac equation, where it splits into p1/2 and p3/2. In both cases the atom is a spherical Kohn–Sham atom with a point nucleus in the local density approximation (LDA).

1. Write the change from the nonrelativistic p level to the p3/2 level as a sum of a scalar direct part, a spin–orbit part and an indirect part.
2. Derive the direct parts to leading order in $1/c^2$ and find their signs.
3. Explain what determines the sign of the indirect part.
4. Tabulate the parts for radon, for the energy and for the mean radius. Decide how far they cancel, and whether the other groups behave alike.

Hartree atomic units are used, with $c=137.036$. Orbital energies are measured from the rest energy and quoted in millihartree (mHa); lengths are in bohr. An open p shell with $N$ electrons is occupied statistically, $N/3$ in p1/2 and $2N/3$ in p3/2. The model omits the Breit interaction, quantum-electrodynamic corrections, multiplet structure and any correction of the LDA self-interaction. Its orbital energies are not ionisation energies.

## Solution

### 1. The partition

Let $V_N$ and $V_R$ be the self-consistent potentials of the nonrelativistic and the relativistic atom. Let $e(K,V)$ be the valence p eigenvalue for kinematics $K$ in the fixed potential $V$, where $K$ is $N$ (nonrelativistic), $S$ (Dirac without spin–orbit coupling) or $D$ (full Dirac, p3/2). Adding and subtracting two intermediate values gives

$$
\begin{aligned}
e(D,V_R)-e(N,V_N)={}&[e(S,V_N)-e(N,V_N)]\\
&+[e(D,V_N)-e(S,V_N)]\\
&+[e(D,V_R)-e(D,V_N)].
\end{aligned}
$$

The brackets are the scalar, spin–orbit and indirect parts. The first two form the direct effect: the electron's own kinematics change while the potential stays fixed. The third arises because the other electrons, and the valence shell itself, have rearranged. The sum is independent of the path, but the separate parts are not.

### 2. The direct parts

Let $P$ and $Q$ be the large and small radial functions, and define $\mathcal D_\kappa P=P'+\kappa P/r$, with $\kappa=1$ for p1/2 and $\kappa=-2$ for p3/2. The radial Dirac equations are

$$
c\left(-Q'+\frac{\kappa}{r}Q\right)+VP=eP,\qquad
c\,\mathcal D_\kappa P+(V-2c^2)Q=eQ .
$$

The second gives $Q=c\,\mathcal D_\kappa P/(2c^2+e-V)$. Integration by parts shows that $\mathcal D_\kappa^\dagger Q=-Q'+\kappa Q/r$ is the adjoint operation, so the first equation becomes

$$
\mathcal D_\kappa^\dagger\,\frac{c^2}{2c^2+e-V}\,\mathcal D_\kappa P+VP=eP .
$$

The Schrödinger equation has the same form with the fraction replaced by $1/2$, because

$$
\mathcal D_\kappa^\dagger\mathcal D_\kappa P=-P''+\frac{\kappa(\kappa+1)}{r^2}P ,
$$

and $\kappa(\kappa+1)=2=l(l+1)$ for both values of $\kappa$.

Let $P_N$ and $e_N$ be the normalised Schrödinger solution and its energy in the same $V$. Multiply the Dirac form by $P_N$ and the Schrödinger form by $P$, integrate both, and subtract. The terms with $V$ drop out. Since

$$
\frac{c^2}{2c^2+e-V}-\frac12=-\frac{e-V}{2(2c^2+e-V)},
$$

the result is

$$
(e-e_N)\int P_NP\,dr=-\frac12\int\frac{e-V}{2c^2+e-V}\,(\mathcal D_\kappa P_N)(\mathcal D_\kappa P)\,dr .
$$

To leading order, $P\to P_N$ and $e\to e_N$ on the right, the denominator becomes $2c^2$, and the overlap becomes 1:

$$
\Delta e_\kappa=\frac{1}{4c^2}\int (V-e_N)\,(\mathcal D_\kappa P_N)^2\,dr .
$$

The square is never negative, so the sign is set by $V-e_N$. Inside the radius at which $V=e_N$ the contribution is negative; it is large in the inner region, where $V$ is deep. The outer region, where $V>e_N$, contributes positively. There $V<0$ implies $V-e_N<|e_N|$, so this contribution is below $|e_N|T/(2c^2)$, where $T=\frac12\int(\mathcal D_\kappa P_N)^2dr$ is the kinetic energy. For radon, with $|e_N|=0.2932$ hartree, that is less than $8\times10^{-6}\,T$. The total direct shift is therefore expected to be negative for p3/2 as well as p1/2, and the numerical check confirms this for every atom treated here.

**Separating the spin.** In three dimensions the leading operator is $\boldsymbol\sigma\cdot\mathbf p\,(V-e_N)\,\boldsymbol\sigma\cdot\mathbf p/(4c^2)$. Its spin-free part is $\mathbf p\cdot(V-e_N)\mathbf p/(4c^2)$. For a p function $(P_N/r)Y$, the squared gradient contributes the radial density

$$
\left(P_N'-\frac{P_N}{r}\right)^2+\frac{2P_N^2}{r^2}
=P_N'^2-\frac{2P_NP_N'}{r}+\frac{3P_N^2}{r^2}.
$$

Subtracting this from $(\mathcal D_\kappa P_N)^2=P_N'^2+2\kappa P_NP_N'/r+\kappa^2P_N^2/r^2$ leaves

$$
\frac{2(\kappa+1)P_NP_N'}{r}+\frac{(\kappa^2-3)P_N^2}{r^2}
=\begin{cases}-(P_N^2/r)' & \kappa=-2\\ +2(P_N^2/r)' & \kappa=1,\end{cases}
$$

because $(P_N^2/r)'=2P_NP_N'/r-P_N^2/r^2$. One integration by parts, whose boundary terms vanish, gives the spin–orbit shifts

$$
\Delta e^{\rm so}_{3/2}=\frac{1}{4c^2}\int\frac{V'}{r}P_N^2\,dr,\qquad
\Delta e^{\rm so}_{1/2}=-2\,\Delta e^{\rm so}_{3/2}.
$$

The attraction weakens outwards, so $V'>0$ in the inner region that dominates the integral, and p3/2 is raised. At this order spin–orbit coupling can reduce the scalar stabilisation of p3/2 but cannot by itself undo it, apart from the tiny term from the region where $V>e_N$, since the two together form the integral with the square.

For radon the leading-order values are $-87.6$ mHa (scalar) and $+33.0$ mHa (spin–orbit), together $-54.7$ mHa when the unrounded values are added. Diagonalisation at the physical $c$ gives $-61.5$ mHa for p3/2. For p1/2 the leading order gives $-153.6$ mHa against $-227.8$ mHa, so higher orders matter much more there. The tables therefore use full diagonalisation.

At finite $c$ the spin-free level needs a definition. The small component is written as $\boldsymbol\sigma\cdot\mathbf p\,\phi/(2c)$, and the second Dirac equation is multiplied by $\boldsymbol\sigma\cdot\mathbf p/(2c)$. The potential then enters that equation through $\boldsymbol\sigma\cdot\mathbf p\,V\boldsymbol\sigma\cdot\mathbf p$, which is replaced by $\mathbf p\cdot V\mathbf p$. Another definition moves energy between the scalar and spin–orbit parts without changing their sum. For radon this definition gives $-107.1$ and $+45.6$ mHa. Dropping the spin term after eliminating $Q$ gives $-101.1$ and $+39.6$ mHa, and the weighted average of the two $j$ levels gives $-117.0$ and $+55.4$ mHa. The ratio of the net shift to the largest part, 35 % below, then lies between 32 and 37 %.

### 3. The indirect part

Let $\delta N(r)$ be the change in the number of electrons inside radius $r$ when the atom becomes relativistic. By Gauss's law the Hartree potential obeys $V_H'=-N(r)/r^2$. Its change vanishes at infinity, so

$$
\delta V_H(r)=\int_r^\infty\frac{\delta N(r')}{r'^2}\,dr' .
$$

A shell whose charge moves inward at every radius has $\delta N>0$: it screens the nucleus better, and its Hartree potential raises the valence level. A shell whose charge moves outward lowers it. The sign of the indirect part depends on which wins, provided that the change in exchange and correlation is smaller than the net Hartree change, as it is in radon.

To find the sources in radon, keep nonrelativistic kinematics and switch the potential from $V_N$ to $V_R$ linearly. The slope of the eigenvalue along this path is the expectation value of $V_R-V_N$. Averaging the slopes at the two ends (the trapezoidal rule) leaves an error of third order in the potential change. The contributions are:

- changed s shells: $+45.6$ mHa
- changed p shells: $+45.1$ mHa
- changed d shells: $-4.6$ mHa
- changed f shells: $-4.9$ mHa
- exchange and correlation: $+3.9$ mHa

Their sum, $+85.0$ mHa from the unrounded values, agrees with the eigenvalue change. The s and p shells contribute about equally. Each of these entries sums over all shells of one angular momentum, so the list does not separate core from valence contributions. The p entry includes the 6p shell itself, with the electron's own charge.

### 4. Radon

The 6p level at each stage is:

| Kinematics, potential | Energy (mHa) | Mean radius (bohr) |
|---|---:|---:|
| nonrelativistic, $V_N$ | −293.2 | 2.528 |
| spin-free, $V_N$ | −400.3 | 2.259 |
| p3/2, $V_N$ | −354.7 | 2.360 |
| p3/2, $V_R$ | −255.6 | 2.594 |

Successive differences give the parts:

| Part | Energy (mHa) | Mean radius (bohr) |
|---|---:|---:|
| scalar direct | −107.1 | −0.269 |
| spin–orbit | +45.6 | +0.101 |
| indirect | +99.1 | +0.234 |
| net p3/2 | +37.6 | +0.066 |

For the energy, $-107.1+45.6+99.1=+37.6$ mHa, or $+1.02$ eV. This is 35 % of the largest part and 13 % of the nonrelativistic orbital energy. For the radius, the net change is 25 % of the largest part and only 2.6 % of the nonrelativistic radius. The cancellation is real but partial, and it is better for the radius than for the energy.

For the p1/2 level the spin–orbit part has the other sign and is larger: twice as large at leading order, and $-120.7$ mHa against $+45.6$ mHa at the physical $c$. Its direct shift is $-227.8$ mHa and its indirect shift $+132.3$ mHa. The net result is a stabilisation by 95.5 mHa and a contraction by 12 %.

The parts depend on the order of switching. With the potential changed first, the p3/2 indirect part is $+85.0$ mHa and the direct part $-47.4$ mHa, instead of $+99.1$ and $-61.5$ mHa. Both orders give opposite signs and the same net shift.

### 5. The other groups

Indium to xenon covers groups 13 to 18 in one period; thallium adds a heavy group 13 atom. Energies are in mHa, and the last column is the net change of the mean radius.

| Atom | $e_N$ | Scalar | Spin–orbit | Indirect | Net | Radius |
|---|---:|---:|---:|---:|---:|---:|
| In | −101.8 | −9.4 | +4.0 | +11.7 | +6.3 | +1.4 % |
| Sn | −144.5 | −13.7 | +5.8 | +15.6 | +7.6 | +1.2 % |
| Sb | −185.6 | −18.7 | +7.9 | +20.2 | +9.4 | +1.1 % |
| Te | −226.6 | −24.3 | +10.3 | +25.4 | +11.3 | +1.0 % |
| I | −267.9 | −30.7 | +12.9 | +31.3 | +13.6 | +1.0 % |
| Xe | −309.8 | −37.7 | +15.8 | +37.9 | +16.0 | +1.0 % |
| Tl | −101.5 | −32.4 | +14.0 | +35.4 | +16.9 | +3.8 % |

The signs are the same in every atom, and the net energy shift is always smaller than the largest part. It is nevertheless 54 % of that part in indium and 42 % in xenon. Relative to $|e_N|$, the net shift is 5 to 6 % from indium to xenon, but 17 % in thallium.

Within this model and for these atoms, "p3/2 changes little" is thus a fair statement about the mean radius, which grows by 1 to 4 %. For the energy it is looser: the LDA orbital energy rises by 5 to 17 %. These percentages refer to the LDA eigenvalue, which is shallower than the ionisation energy, so they are not relative changes of the ionisation energy. The thallium values hold for the statistical occupation, with one third of the valence electron in p1/2 and two thirds in p3/2. The ranges describe only the atoms tabulated here and need not carry over to other periods. No symmetry makes the three parts sum to zero. Nor does a small relativistic effect imply a good cancellation: as $1/c^2\to0$ all three parts vanish in proportion to $1/c^2$, so their ratios tend to constants that need not correspond to a zero sum.

The numerical check tests the signs, the leading-order integrals and the screening estimate.

## Numbers as computed

```
speed of light c = 137.0360 a.u.
Ne 2p check: spline -0.49803, Gaussian -0.49830 hartree
Rn 6p level: energy (hartree), mean radius (bohr)
  nonrel. in V_N     -0.29318   2.5279
  spin-free in V_N   -0.40032   2.2594
  p3/2 in V_N        -0.35470   2.3604
  p1/2 in V_N        -0.52102   2.0530
  nonrel. in V_R     -0.20817   2.7935
  spin-free in V_R   -0.29161   2.4733
  p3/2 in V_R        -0.25558   2.5942
  p1/2 in V_R        -0.38871   2.2280
Rn 6p3/2 changes: energy (hartree), mean radius (bohr)
  scalar direct      -0.10714  -0.2685
  spin-orbit         +0.04561  +0.1010
  indirect           +0.09913  +0.2339
  net p3/2           +0.03760  +0.0664
  net p1/2           -0.09553  -0.2998
Rn net p3/2 energy change = +1.023 eV
Rn net p3/2: energy +12.83 %, radius +2.63 %
Rn net p1/2: energy -32.58 %, radius -11.86 %
Other order, Rn p3/2 (hartree):
  indirect first +0.08501, then direct -0.04741
Leading-order direct shifts, Rn 6p in V_N (hartree):
  spin-free -0.08764
  p1/2 -0.15358, p3/2 -0.05468
  p3/2 spin-orbit integral with V' +0.03297
Source of the nonrel.-kinematics indirect shift, Rn (hartree):
  Coulomb, changed s shells +0.04562
  Coulomb, changed p shells +0.04508
  Coulomb, changed d shells -0.00464
  Coulomb, changed f shells -0.00493
  exchange-correlation +0.00386
  sum +0.08499, eigenvalue change +0.08501
Valence p3/2: e_N, scalar, spin-orbit, indirect, net (mhartree);
  last column: net radius change (%)
  In  -101.78    -9.38     3.99    11.65     6.26    1.36
  Sn  -144.45   -13.74     5.82    15.55     7.63    1.16
  Sb  -185.62   -18.72     7.91    20.16     9.35    1.08
  Te  -226.59   -24.34    10.26    25.42    11.33    1.04
  I   -267.90   -30.67    12.89    31.33    13.56    1.03
  Xe  -309.84   -37.74    15.84    37.92    16.02    1.02
  Tl  -101.51   -32.41    13.95    35.39    16.93    3.83
  Rn  -293.18  -107.14    45.61    99.13    37.60    2.63
```
